## Condensation approximation: limits and scaling

**Premises.** A vapour at pressure $P$ is in equilibrium with independent Langmuir sites on a model gate oxide. Adsorption energies $E$ are counted positive and have normalized density $\chi(E)$. All sites share $b=b_0e^{E/kT}$, and $T$ is fixed. With $E_c=-kT\ln(b_0P)$, the coverage is

$$\Theta(E_c)=\int_{-\infty}^{\infty}\frac{\chi(E)\,dE}{1+e^{(E_c-E)/kT}} .$$

Replacing the kernel by a step at $E=E_c$ gives $\Theta\approx\int_{E_c}^\infty\chi\,dE$, hence the condensation estimate

$$\chi_c(E_c)=-\frac{d\Theta}{dE_c}=\frac{P}{kT}\frac{d\Theta}{dP}.$$

Differentiating the full integral instead shows what this estimate contains:

$$\chi_c(E_c)=\int\chi(E)\,\frac{K(v)}{kT}\,dE,\qquad K=\tfrac14\operatorname{sech}^2\frac v2,\quad v=\frac{E-E_c}{kT}.$$

$K$ is even, with unit area, second moment $\pi^2/3$ and fourth moment $7\pi^4/15$.

**Scaling.** Let $\chi$ be Gaussian with mean $E_0$ and standard deviation $\sigma$. Then $\sigma\chi_c$ depends on two groups, $t=kT/\sigma$ and $(E_c-E_0)/\sigma$.

**Small $t$.** Taylor expansion of $\chi$ about $E_c$ gives

$$\chi_c=\chi+\frac{\pi^2}{6}(kT)^2\chi''+\frac{7\pi^4}{360}(kT)^4\chi''''+\dots$$

Solving for $\chi$ to second order yields the Rudzinski–Jagiello estimate

$$\chi_{RJ}=\chi_c-\frac{\pi^2}{6}(kT)^2\chi_c''.$$

Its leading error is $\chi_{RJ}-\chi=-\pi^4(kT)^4\chi''''/120$, because $7/360-1/36=-1/120$. At the Gaussian peak,

$$\frac{\chi_c}{\chi}=1-\frac{\pi^2t^2}{6}+\dots,\qquad \frac{\chi_{RJ}}{\chi}=1-\frac{\pi^4t^4}{40}+\dots$$

**Large $t$.** Expanding $K$ about $v=0$ gives the peak

$$\chi_c(E_0)=\frac1{4kT}\left(1-\frac1{4t^2}+\dots\right),$$

which is set by temperature. Since $K''=K(1-6K)$, the limit $\sigma\to0$ gives

$$\chi_{RJ}\to\frac{K}{kT}\left(1-\frac{\pi^2}{6}+\pi^2K\right),$$

a peak of finite height with negative wings, whereas $\chi$ becomes a delta function.

**Crossovers.** Variances add under convolution:

$$\sigma_c^2=\sigma^2+\frac{\pi^2}{3}(kT)^2 .$$

The two terms are equal at $T_*=\sqrt3\,\sigma/(\pi k)$. The peak-height asymptotes meet at $t=\sqrt{2\pi}/4=$ 0.627. Two integrations by parts give $\int(E-E_0)^2\chi_c''\,dE=2$, so $\chi_{RJ}$ has variance $\sigma^2$ at every $t$, even where its shape is wrong.

**Low pressure.** Put $\Delta=E_c-E_0$. For $\Delta\to\infty$, expanding the Langmuir kernel in $e^{(E-E_c)/kT}$ and averaging gives

$$\Theta=e^{1/(2t^2)-\Delta/kT}\left[1-e^{3/(2t^2)-\Delta/kT}+\dots\right].$$

The leading term is Henry's law. Dividing the full $\Theta$ by it leaves the average of $1/(1+e^{(E-E_c)/kT})$ over a Gaussian of standard deviation $\sigma$ centred at $E_0+\sigma^2/kT$. By symmetry this average is $1/2$ when $E_c$ lies at that centre, so $\Theta$ is half its Henry value at $\Delta=\sigma^2/kT$, which marks the crossover. Far beyond it $\chi_c''\to\chi_c/(kT)^2$, so $\chi_{RJ}\to(1-\pi^2/6)\chi_c<0$. By symmetry the same holds at high pressure.

**Numbers.** Take $T=$ 300 K and assumed model parameters $\sigma=$ 80 meV, $E_0=$ 0.5 eV and $b_0=$ 10⁻⁹ Pa$^{-1}$. Then:

- $kT=$ 25.9 meV and $\sigma_c=$ 92.7 meV.
- With $\sigma$ held fixed, $T_*=$ 512 K.
- $E_c=E_0$ at $P=$ 3.98 Pa, and the Henry crossover lies at 2.76 × 10⁻⁴ Pa.

Peak ratios at the same temperature, with two further assumed widths, are:

| $\sigma$ (meV) | $t$ | $\chi_c/\chi$ | $\chi_{RJ}/\chi$ |
|---|---|---|---|
| 20 | 1.29 | 0.4279 | 0.6779 |
| 80 | 0.323 | 0.8699 | 0.9847 |
| 300 | 0.0862 | 0.9881 | 0.9999 |

In all three rows the correction brings the peak closer to that of $\chi$.